**Band-edge following and the permittivity gain in a gated channel**

The program examines the voltage balance $V=\phi+Q/C_{ox}$, where $V$ is gate voltage, $e\phi$ is the Fermi-level height above the interface band edge counted from uncharged alignment, $Q$ is the electron charge per area and $C_{ox}$ is the insulator capacitance. With $C_{ch}=dQ/d\phi$, the result is $d\phi/dV=C_{ox}/(C_{ox}+C_{ch})$ and, at fixed gate voltage and thickness, $d\ln Q/d\ln\kappa=1-d\phi/dV$. It asserts the subband charge formula against an explicit sum over plane-wave states, for parabolic and nonparabolic bands. It also asserts both slope laws against finite differences of numerical thin-sheet solutions, and the relation between the two slopes for a self-consistent Schrödinger-Poisson well. Further assertions cover the bound on the remaining charge gain, the well capacitance, the exchange integral and the tunnelling exponent. For the thin-sheet example at 0.3 V and $\kappa=20$, the output shows a slope of 0.77 and a 13% charge gain when $\kappa$ doubles. With finite well thickness and nonparabolicity applied only to in-plane motion, while confinement keeps a constant mass, the interface slope is 0.78 but the subband slope is only 0.49.

## Verification by program

```python
"""Result under test: for a gate at voltage V over a channel of charge Q(phi),
    V = phi + Q/C_ox,   C_ch = dQ/dphi,
    dphi/dV = C_ox/(C_ox + C_ch)   and   dlnQ/dln(kappa) = 1 - dphi/dV,
so a band edge that follows the gate closely means little gain from kappa.
phi   : (Fermi level - interface band edge)/e, zero at uncharged alignment, V
Q     : magnitude of the electron charge per area, uC/cm2
C_ox  : insulator capacitance kappa*eps0/t, uF/cm2
C_q   : quantum capacitance of one two-dimensional subband, uF/cm2
alpha : in-plane nonparabolicity, E(1 + alpha E) = hbar^2 k^2/(2m), 1/eV,
        with E from the subband edge; confinement keeps a constant mass
Energies are in eV and lengths in nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spence, ellipkm1

# Rough parameters: thin InAs well under HfO2
MASS, WELL, KAPPA_S, ALPHA = 0.04, 5.0, 15.0, 1.5
KAPPA, T_OX, TEMP, V_ON = 20.0, 2.0, 300.0, 0.3
TRAPS = 2e12                      # interface traps, 1/(eV cm2)
T_IL, KAPPA_IL = 0.5, 8.0         # low-permittivity interlayer
BARRIER, MASS_OX = 2.0, 0.15      # tunnel barrier (eV) and mass
BREAKDOWN = 4.0                   # MV/cm

KT = sc.k * TEMP / sc.e
H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18        # eV nm2
Q_UNIT = sc.e * 1e18 * 100                           # e/nm2 in uC/cm2
EPS = sc.epsilon_0 * 1e9 * 100                       # uF/cm2 times nm


def dos(mass):
    """Spin-degenerate states per eV per nm2."""
    return mass / (2 * np.pi * H2M)


def subband_charge(mu, mass=MASS, alpha=0.0):
    """Charge of a subband whose edge lies mu below the Fermi level."""
    x = mu / KT
    f0 = np.logaddexp(0, x)
    f1 = -spence(1 + np.exp(x))
    return Q_UNIT * dos(mass) * (KT * f0 + 2 * alpha * KT**2 * f1)


def inverse_cox(kappa, interlayer=0.0):
    return T_OX / (kappa * EPS) + interlayer / (KAPPA_IL * EPS)


def solve_sheet(v, kappa, mass=MASS, alpha=0.0, c_trap=0.0, layer=0.0):
    """Return phi, charge, and subband filling for a thin sheet."""
    inv = inverse_cox(kappa, layer)

    def mismatch(p):
        return p + (subband_charge(p, mass, alpha) + c_trap * p) * inv - v
    phi = brentq(mismatch, v - 1, v, xtol=1e-14, rtol=1e-13)
    return phi, subband_charge(phi, mass, alpha), phi


# Schroedinger-Poisson channel: hard walls, no field behind the well
N_GRID = 99
DZ = WELL / (N_GRID + 1)
HOP = H2M / MASS / DZ**2


def levels(potential):
    return eigh_tridiagonal(2 * HOP + potential, -HOP * np.ones(N_GRID - 1),
                            select='i', select_range=(0, 1))


E_EMPTY = levels(np.zeros(N_GRID))[0]


def well_state(charge, alpha):
    """Fermi level and lowest level, both from the interface band edge."""
    field = charge / (KAPPA_S * EPS)                 # V/nm at the interface
    pot = np.zeros(N_GRID)
    for _ in range(200):
        en, psi = levels(pot)
        mu = brentq(lambda m: np.sum(subband_charge(m - en, MASS, alpha))
                    - charge, en[0] - 1, en[0] + 3, xtol=1e-14, rtol=1e-13)
        weight = subband_charge(mu - en, MASS, alpha) / charge
        rho = psi**2 @ weight
        beyond = 1 - np.cumsum(rho) + rho / 2
        left = np.concatenate(([1.0], beyond[:-1]))
        new = field * DZ * np.cumsum((left + beyond) / 2)
        change = np.max(np.abs(new - pot))
        pot = new
        if change < 1e-11:
            return mu, en[0]
    raise RuntimeError("Schroedinger-Poisson loop did not converge")


def solve_well(v, kappa, alpha=0.0):
    inv = inverse_cox(kappa)

    def mismatch(q):
        return well_state(q, alpha)[0] - E_EMPTY[0] + q * inv - v
    charge = brentq(mismatch, 1e-4, 3.0, xtol=1e-12, rtol=1e-12)
    mu, e1 = well_state(charge, alpha)
    return mu - E_EMPTY[0], charge, mu - e1


def response(solver, v=V_ON, kappa=KAPPA):
    """Slopes by finite differences, and gains from larger kappa."""
    h, s = 2e-3, 5e-3
    up, down = solver(v + h, kappa), solver(v - h, kappa)
    more, less = solver(v, kappa * np.exp(s)), solver(v, kappa * np.exp(-s))
    q = solver(v, kappa)[1]
    return dict(q=q, edge=(up[0] - down[0]) / (2 * h),
                sub=(up[2] - down[2]) / (2 * h),
                elastic=np.log(more[1] / less[1]) / (2 * s),
                double=solver(v, 2 * kappa)[1] / q - 1,
                limit=solver(v, np.inf)[1] / q - 1)


# Charge formula against an explicit sum over plane waves in a square box
box = 400.0
k1 = 2 * np.pi / box * np.arange(-120, 121)
kinetic = H2M / MASS * (k1[:, None]**2 + k1[None, :]**2)
for a in (0.0, ALPHA):
    energy = 2 * kinetic / (1 + np.sqrt(1 + 4 * a * kinetic))
    for mu_test in (-0.05, 0.05, 0.23):
        occupied = 2 * np.sum(1 / (1 + np.exp((energy - mu_test) / KT)))
        counted = Q_UNIT * occupied / box**2
        assert abs(counted / subband_charge(mu_test, MASS, a) - 1) < 1e-5

# Following law, permittivity law and bound for the thin sheet
c_dos = Q_UNIT * dos(MASS)


def c_quantum(phi, mass=MASS):
    return Q_UNIT * dos(mass) / (1 + np.exp(-phi / KT))


for v in (-0.1, 0.0, 0.1, 0.3):
    for kap in (3.9, 20.0, 80.0):
        r = response(solve_sheet, v, kap)
        cox = 1 / inverse_cox(kap)
        cq = c_quantum(solve_sheet(v, kap)[0])
        assert abs(r['edge'] - cox / (cox + cq)) < 5e-4
        assert abs(r['elastic'] - cq / (cox + cq)) < 5e-4
        assert 0 < r['limit'] <= c_dos / cox * (1 + 1e-9)

c_ox = 1 / inverse_cox(KAPPA)
base = response(solve_sheet)
phi_on = solve_sheet(V_ON, KAPPA)[0]
assert abs(base['q'] / (V_ON * c_ox * c_dos / (c_ox + c_dos)) - 1) < 1e-3
assert abs(base['limit'] / (c_dos / c_ox) - 1) < 1e-3

# Same insulator, heavy channel: the edge is nearly pinned, kappa pays
heavy = response(lambda v, k: solve_sheet(v, k, mass=1.0))
assert heavy['edge'] < 0.25 and heavy['elastic'] > 0.75

# Well capacitance: geometry factor and self-consistent level shift
g_factor = 1 / 3 + 5 / (8 * np.pi**2)
g_num = quad(lambda x: quad(lambda y: 2 * np.sin(np.pi * y)**2, x, 1)[0]**2,
             0, 1)[0]
assert abs(g_num - g_factor) < 1e-8
q_small = 1e-3
shift = well_state(q_small, 0.0)[1] - E_EMPTY[0]
c_well = KAPPA_S * EPS / (g_factor * WELL)
assert abs(shift * c_well / q_small - 1) < 3e-3

# Neglected effects, one by one and together
nonpar = response(lambda v, k: solve_sheet(v, k, alpha=ALPHA))
thick = response(solve_well)
both = response(lambda v, k: solve_well(v, k, ALPHA))
c_trap = TRAPS * sc.e * 1e6
trapped = response(lambda v, k: solve_sheet(v, k, c_trap=c_trap))
layered = response(lambda v, k: solve_sheet(v, k, layer=T_IL))
for r in (base, nonpar, thick, both, heavy):
    assert abs(r['elastic'] + r['edge'] - 1) < 5e-4
assert thick['edge'] > base['edge'] > thick['sub']
assert nonpar['edge'] < base['edge']
assert layered['double'] < base['double']
c_end = (subband_charge(V_ON + 1e-4, MASS, ALPHA)
         - subband_charge(V_ON - 1e-4, MASS, ALPHA)) / 2e-4
assert nonpar['limit'] <= c_end / c_ox

# Exchange at the Fermi circle of an ideal sheet (an upper estimate)
disc = quad(lambda k: 4 * k / (1 + k) * ellipkm1(((1 - k) / (1 + k))**2),
            0, 1)[0]
assert abs(disc - 4) < 1e-6
density = base['q'] / Q_UNIT


def mu_exchange(n):
    return -Q_UNIT / (KAPPA_S * EPS) * np.sqrt(2 * np.pi * n) * disc / (
        8 * np.pi**2)


dn = 1e-3 * density
exchange = -dos(MASS) * (mu_exchange(density + dn)
                         - mu_exchange(density - dn)) / (2 * dn)
c_q_x = c_quantum(phi_on) / (1 - exchange)
edge_exchange = c_ox / (c_ox + c_q_x)

# Second subband at half the constant-mass hard-wall spacing; nonparabolic
# confinement can bring the levels closer still and raise this share
spacing = E_EMPTY[1] - E_EMPTY[0]
second = subband_charge(phi_on - spacing / 2) / base['q']

# Tunnelling: exponent checked by matching waves at a rectangular barrier
decay = np.sqrt(MASS_OX * BARRIER / H2M)


def transmission(t):
    k = np.pi / WELL
    a, b = 1j * k / MASS, decay / MASS_OX
    ep, em = np.exp(decay * t), np.exp(-decay * t)
    m = np.array([[1, -1, -1, 0], [-a, -b, b, 0],
                  [0, ep, em, -1], [0, b * ep, -b * em, -a]], complex)
    return abs(np.linalg.solve(m, np.array([-1, -a, 0, 0]))[3])**2


ratio = transmission(2 * T_OX) / transmission(T_OX)
assert abs(ratio / np.exp(-2 * decay * T_OX) - 1) < 1e-3
attempts = E_EMPTY[0] * sc.e / (np.pi * sc.hbar)


def leakage(t):
    return base['q'] * 1e-6 * attempts * np.exp(-2 * decay * t)


field_ox = base['q'] / (KAPPA * EPS) * 10            # V/nm to MV/cm
assert field_ox < BREAKDOWN

print(f"mass {MASS} m_e, well {WELL} nm, channel permittivity {KAPPA_S}")
print(f"insulator: kappa {KAPPA}, thickness {T_OX} nm; T {TEMP} K")
print(f"thermal voltage kT/e = {KT*1000:.2f} mV; gate V = {V_ON} V")
print(f"density of states D = {dos(MASS)*1e14:.3e} 1/(eV cm2)")
print(f"largest C_q = e^2 D = {c_dos:.3f} uF/cm2")
print(f"C_ox = {c_ox:.3f} uF/cm2; C_ox/(e^2 D) = {c_ox/c_dos:.2f}")
print(f"phi = {phi_on:.4f} V; insulator drop = {V_ON-phi_on:.4f} V")
print(f"Q = {base['q']:.4f} uC/cm2; n = {density*1e14:.3e} 1/cm2")
print("Gate at 0.3 V, thin sheet, kappa varied:")
print("kappa  C_ox(uF/cm2)  phi(V)  Q(uC/cm2)  dphi/dV")
for kap in (3.9, 10.0, 20.0, 40.0, 80.0, np.inf):
    p, q, _ = solve_sheet(V_ON, kap)
    inv = inverse_cox(kap)
    c_text = f"{1/inv:.3f}" if inv > 0 else "inf"
    print(f"{kap:5.1f} {c_text:>9} {p:9.4f} {q:9.4f}"
          f" {1/(1+c_quantum(p)*inv):9.4f}")
print("Gate varied, thin sheet, kappa 20 (last column: kappa 3.9):")
print("V(V)  C_q(uF/cm2)  Q(uC/cm2)  dphi/dV  dphi/dV(3.9)")
for v in (-0.1, 0.0, 0.1, 0.3):
    p, q, _ = solve_sheet(v, KAPPA)
    r, low = response(solve_sheet, v), response(solve_sheet, v, 3.9)
    print(f"{v:5.1f} {c_quantum(p):9.4f} {q:10.5f}"
          f" {r['edge']:9.4f} {low['edge']:9.4f}")
print("Models at 0.3 V, kappa 20. Columns: Q (uC/cm2), interface-edge")
print("slope, subband-edge slope, dlnQ/dln(kappa), gain 2x, gain inf (%)")
for name, r in (("thin sheet", base), ("nonparabolic", nonpar),
                ("finite well", thick), ("well+nonpar.", both),
                ("with traps", trapped), ("interlayer", layered),
                ("heavy mass 1", heavy)):
    print(f"{name:13s}{r['q']:7.4f} {r['edge']:7.4f} {r['sub']:7.4f}"
          f" {r['elastic']:7.4f} {100*r['double']:6.1f}"
          f" {100*r['limit']:6.1f}")
print(f"heavy channel e^2 D = {Q_UNIT*dos(1.0):.2f} uF/cm2")
print(f"nonparabolicity used = {ALPHA} 1/eV")
print(f"well factor g = {g_factor:.4f}; C_w = {c_well:.3f} uF/cm2")
print(f"traps {TRAPS:.1e} 1/(eV cm2) = {c_trap:.3f} uF/cm2")
print(f"interlayer: {T_IL} nm, permittivity {KAPPA_IL}")
print(f"exchange lowers 1/C_q by at most {100*exchange:.1f} %")
print(f"slope dphi/dV with that exchange = {edge_exchange:.4f}")
print(f"hard-wall level spacing = {spacing:.3f} eV")
print(f"second-subband share at half spacing = {second:.1e}")
print(f"insulator field = {field_ox:.3f} MV/cm (breakdown ~{BREAKDOWN})")
print(f"tunnel barrier {BARRIER} eV, insulator mass {MASS_OX} m_e")
print(f"leakage, bare exponential, 2 nm and kappa 20: {leakage(T_OX):.1e} A/cm2")
print(f"same C_ox, 4 nm and kappa 40: {leakage(2*T_OX):.1e} A/cm2")
print("every check passed")
```

It prints:

```
mass 0.04 m_e, well 5.0 nm, channel permittivity 15.0
insulator: kappa 20.0, thickness 2.0 nm; T 300.0 K
thermal voltage kT/e = 25.85 mV; gate V = 0.3 V
density of states D = 1.671e+13 1/(eV cm2)
largest C_q = e^2 D = 2.677 uF/cm2
C_ox = 8.854 uF/cm2; C_ox/(e^2 D) = 3.31
phi = 0.2304 V; insulator drop = 0.0696 V
Q = 0.6167 uC/cm2; n = 3.849e+12 1/cm2
Gate at 0.3 V, thin sheet, kappa varied:
kappa  C_ox(uF/cm2)  phi(V)  Q(uC/cm2)  dphi/dV
  3.9     1.727    0.1175    0.3152    0.3946
 10.0     4.427    0.1869    0.5005    0.6233
 20.0     8.854    0.2304    0.6167    0.7679
 40.0    17.708    0.2606    0.6977    0.8687
 80.0    35.417    0.2789    0.7467    0.9297
  inf       inf    0.3000    0.8031    1.0000
Gate varied, thin sheet, kappa 20 (last column: kappa 3.9):
V(V)  C_q(uF/cm2)  Q(uC/cm2)  dphi/dV  dphi/dV(3.9)
 -0.1    0.0545    0.00142    0.9939    0.9701
  0.0    1.2163    0.04192    0.8792    0.6530
  0.1    2.5450    0.20825    0.7767    0.4467
  0.3    2.6768    0.61669    0.7679    0.3946
Models at 0.3 V, kappa 20. Columns: Q (uC/cm2), interface-edge
slope, subband-edge slope, dlnQ/dln(kappa), gain 2x, gain inf (%)
thin sheet    0.6167  0.7679  0.7679  0.2321   13.1   30.2
nonparabolic  0.7643  0.6684  0.6684  0.3316   20.4   53.5
finite well   0.4730  0.8216  0.5905  0.1784    9.8   21.7
well+nonpar.  0.5387  0.7793  0.4942  0.2207   12.5   29.0
with traps    0.6000  0.7471  0.7471  0.2529   14.5   33.9
interlayer    0.5386  0.6706  0.6706  0.2027   11.3   25.4
heavy mass 1  2.4039  0.1498  0.1498  0.8502   76.1  735.3
heavy channel e^2 D = 66.93 uF/cm2
nonparabolicity used = 1.5 1/eV
well factor g = 0.3967; C_w = 6.697 uF/cm2
traps 2.0e+12 1/(eV cm2) = 0.320 uF/cm2
interlayer: 0.5 nm, permittivity 8.0
exchange lowers 1/C_q by at most 6.5 %
slope dphi/dV with that exchange = 0.7556
hard-wall level spacing = 1.128 eV
second-subband share at half spacing = 2.8e-07
insulator field = 0.348 MV/cm (breakdown ~4.0)
tunnel barrier 2.0 eV, insulator mass 0.15 m_e
leakage, bare exponential, 2 nm and kappa 20: 1.5e+03 A/cm2
same C_ox, 4 nm and kappa 40: 2.0e-02 A/cm2
every check passed
```
